# Surface-gradient sum rule and kinetic energy density of closed subshells: test program

```python
"""
Result under test: for a complete set of spherical harmonics of degree l,
    sum_m |grad_S Y_lm|^2 = l(l+1)(2l+1)/(4 pi)      (grad_S: unit sphere)
and, for a closed subshell with radial function R(r), two electrons per m,
    tau = (2l+1)/(4 pi) * (R'^2 + l(l+1) R^2/r^2),
where tau = (1/2) sum_occ |grad psi|^2.  Hartree atomic units.
n: electron density; tau_W = |grad n|^2/(8n); tau_unif = C n^(5/3);
alpha = (tau - tau_W)/tau_unif.  Z: charge of the Coulomb potential -Z/r.
Direct values come from finite differences of the orbitals in space.
"""
import numpy as np
import sympy as sp
from math import factorial, pi, sqrt
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial.transform import Rotation
from scipy.special import lpmv
from pyscf import gto
from pyscf.dft import numint

C_UNIF = 0.3 * (3 * pi**2) ** (2 / 3)
rng = np.random.default_rng(7)


def Y(l, m, theta, phi):
    k = abs(m)
    norm = sqrt((2*l + 1) / (4*pi) * factorial(l - k) / factorial(l + k))
    value = norm * lpmv(k, l, np.cos(theta)) * np.exp(1j * k * phi)
    return value if m >= 0 else (-1)**k * np.conj(value)


def derivative(f, x, h=2e-3):
    """Fourth-order central difference."""
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12*h)


def surface_gradient_sq(f, theta, phi):
    d_theta = derivative(lambda t: f(t, phi), theta)
    d_phi = derivative(lambda p: f(theta, p), phi)
    return abs(d_theta)**2 + abs(d_phi)**2 / np.sin(theta)**2


def surface_laplacian(f, theta, phi):
    def flux(t):
        return np.sin(t) * derivative(lambda u: f(u, phi), t)

    def slope(p):
        return derivative(lambda q: f(theta, q), p)
    return (derivative(flux, theta) / np.sin(theta)
            + derivative(slope, phi) / np.sin(theta)**2)


# ---- Rotations act unitarily inside one degree l (product quadrature) ----
nodes, weights = np.polynomial.legendre.leggauss(12)
phis = 2 * pi * np.arange(24) / 24
TH, PH = np.meshgrid(np.arccos(nodes), phis, indexing="ij")
W = np.repeat(weights[:, None], 24, axis=1) * 2 * pi / 24
xyz = np.stack([np.sin(TH)*np.cos(PH), np.sin(TH)*np.sin(PH), np.cos(TH)], -1)
rotated = xyz @ Rotation.from_euler("zyz", [0.4, 1.1, -0.7]).as_matrix().T
TH2 = np.arccos(np.clip(rotated[..., 2], -1, 1))
PH2 = np.arctan2(rotated[..., 1], rotated[..., 0])
for l in range(5):
    ms = range(-l, l + 1)
    overlap = np.array([[np.sum(W * np.conj(Y(l, a, TH, PH)) * Y(l, b, TH, PH))
                         for b in ms] for a in ms])
    D = np.array([[np.sum(W * np.conj(Y(l, a, TH, PH)) * Y(l, b, TH2, PH2))
                   for b in ms] for a in ms])
    assert np.allclose(overlap, np.eye(2*l + 1), atol=1e-11)
    assert np.allclose(D.conj().T @ D, np.eye(2*l + 1), atol=1e-11)

# ---- Sum rule, eigenvalue equation and product rule on the sphere ----
theta_s = rng.uniform(0.3, 2.8, 12)
phi_s = rng.uniform(0, 2*pi, 12)
print("Sums over m at 12 random directions (dimensionless)")
print(" l   sum|Y|^2   min sum|grad Y|^2   max   formula")
for l in range(7):
    unsold = np.zeros(12)
    total = np.zeros(12)
    for m in range(-l, l + 1):
        def f(t, p):
            return Y(l, m, t, p)

        def f_sq(t, p):
            return abs(Y(l, m, t, p))**2
        val = f(theta_s, phi_s)
        grad_sq = surface_gradient_sq(f, theta_s, phi_s)
        lap = surface_laplacian(f, theta_s, phi_s)
        assert np.allclose(lap, -l*(l + 1)*val, atol=1e-5)
        assert np.allclose(surface_laplacian(f_sq, theta_s, phi_s),
                           2*grad_sq + 2*np.real(np.conj(val)*lap), atol=1e-4)
        unsold += abs(val)**2
        total += grad_sq
    formula = l*(l + 1)*(2*l + 1) / (4*pi)
    assert np.allclose(unsold, (2*l + 1) / (4*pi), atol=1e-11)
    assert np.allclose(total, formula, atol=1e-6)
    print(f" {l}   {unsold[0]:.6f}   {total.min():.6f}   "
          f"{total.max():.6f}   {formula:.6f}")

print("Single terms |grad_S Y_2m|^2 (dimensionless): m=0, |m|=1, |m|=2, sum")
single = []
for deg in (30, 80):
    t = np.radians(deg)
    g = [surface_gradient_sq(lambda a, b: Y(2, m, a, b), t, 0.3)
         for m in range(3)]
    single.append(g)
    print(f" theta={deg} deg: {g[0]:.5f} {g[1]:.5f} {g[2]:.5f} "
          f"{g[0] + 2*g[1] + 2*g[2]:.5f}")
assert np.all(np.abs(np.array(single[0]) - np.array(single[1])) > 0.01)

# ---- Closed subshells in space ----
r_sym = sp.symbols("r", positive=True)


def make_shell(l, expression):
    return (l, sp.lambdify(r_sym, expression, "numpy"),
            sp.lambdify(r_sym, sp.diff(expression, r_sym), "numpy"))


def coulomb_shells(Z):
    e1, e2 = sp.exp(-Z*r_sym), sp.exp(-Z*r_sym/2)
    z = float(Z)
    return [make_shell(0, 2*z**1.5*e1),
            make_shell(0, z**1.5/sqrt(2)*(1 - Z*r_sym/2)*e2),
            make_shell(1, z**2.5/(2*sqrt(6))*r_sym*e2)]


def direct(shells, point):
    """n, tau, tau_W from the orbitals by Cartesian finite differences."""
    point = np.asarray(point, float)
    step = 2e-3 * np.linalg.norm(point)

    def orbitals(x):
        r = np.linalg.norm(x)
        t, p = np.arccos(x[2]/r), np.arctan2(x[1], x[0])
        return np.array([R(r)*Y(l, m, t, p) for l, R, _ in shells
                         for m in range(-l, l + 1)])

    def density(x):
        return 2*np.sum(abs(orbitals(x))**2)
    tau = grad_n_sq = 0.0
    for axis in np.eye(3):
        tau += np.sum(abs(derivative(
            lambda s: orbitals(point + s*axis), 0.0, step))**2)
        grad_n_sq += derivative(
            lambda s: density(point + s*axis), 0.0, step)**2
    n = density(point)
    return n, tau, grad_n_sq / (8*n)


def from_formula(shells, r):
    """n, radial tau, angular tau from the closed-subshell formulas."""
    n = sum((2*l + 1)/(2*pi)*R(r)**2 for l, R, _ in shells)
    radial = sum((2*l + 1)/(4*pi)*dR(r)**2 for l, _, dR in shells)
    angular = sum((2*l + 1)/(4*pi)*l*(l + 1)*R(r)**2/r**2
                  for l, R, _ in shells)
    return n, radial, angular


def pair_term(shells, r, n):
    total = 0.0
    for i, (li, Ri, dRi) in enumerate(shells):
        for lj, Rj, dRj in shells[:i]:
            cc = (2*li + 1)*(2*lj + 1)/(2*pi)**2
            total += cc*(Ri(r)*dRj(r) - Rj(r)*dRi(r))**2/(2*n)
    return total


direction = np.array([0.48, -0.60, 0.64])
direction /= np.linalg.norm(direction)
for l in range(4):
    shell = [make_shell(l, r_sym**l*(1 - 0.3*r_sym)*sp.exp(-r_sym))]
    for r in (0.4, 1.3, 2.5):
        n, tau, tau_w = direct(shell, r*direction)
        _, radial, angular = from_formula(shell, r)
        assert np.isclose(tau, radial + angular, rtol=1e-6)
        assert np.isclose(tau_w, radial, rtol=1e-6, atol=1e-9)
        assert np.isclose(tau - tau_w, l*(l + 1)*n/(2*r**2),
                          rtol=1e-6, atol=1e-8)

# ---- Ten noninteracting electrons, 1s2 2s2 2p6, in -Z/r ----
Z = 4
shells = coulomb_shells(Z)
print(f"Model: 1s2 2s2 2p6, noninteracting, Z = {Z}; C = {C_UNIF:.6f}")
print("r in bohr, n in bohr^-3, tau in hartree bohr^-3, alpha pure number")
print(" r   n   tau_radial   tau_angular   tau   tau_W   alpha")
for r in (0.1, 0.25, 0.5, 1.0, 2.0, 3.0):
    n, tau, tau_w = direct(shells, r*direction)
    n_f, radial, angular = from_formula(shells, r)
    assert np.isclose(n, n_f, rtol=1e-10)
    assert np.isclose(tau, radial + angular, rtol=1e-6)
    assert np.isclose(tau - tau_w, angular + pair_term(shells, r, n_f),
                      rtol=1e-5)
    alpha = (tau - tau_w)/(C_UNIF*n**(5/3))
    print(f" {r:.2f} {n:.5g} {radial:.5g} {angular:.5g} "
          f"{tau:.5g} {tau_w:.5g} {alpha:.5f}")


def integrate(f):
    return quad(lambda r: 4*pi*r*r*f(r), 0, 20, epsabs=1e-10, limit=200,
                points=[0.5, 2.0, 5.0])[0]


electrons = integrate(lambda r: from_formula(shells, r)[0])
T_total = integrate(lambda r: sum(from_formula(shells, r)[1:]))
T_angular = integrate(lambda r: from_formula(shells, r)[2])
# Virial theorem: kinetic energy is minus the sum of -Z^2/(2 n^2).
T_virial = 2*Z**2/2 + 8*Z**2/8
assert np.isclose(electrons, 10, atol=1e-7)
assert np.isclose(T_total, T_virial, atol=1e-6)
print(f"Integrated density: {electrons:.6f} electrons")
print(f"Integrated tau: {T_total:.6f} hartree")
print(f"Kinetic energy from level energies: {T_virial:.6f} hartree")
print(f"Angular part of integrated tau: {T_angular:.6f} hartree")

# ---- Limit at the nucleus, for two charges ----
for charge in (4, 7):
    model = coulomb_shells(charge)
    slope_p = float(model[2][2](0.0))
    n0 = sum(R(0.0)**2/(2*pi) for l, R, _ in model if l == 0)
    excess = 9*slope_p**2/(4*pi)
    alpha0 = excess/(C_UNIF*n0**(5/3))
    n, tau, tau_w = direct(model, 1e-4/charge*direction)
    alpha_near = (tau - tau_w)/(C_UNIF*n**(5/3))
    assert np.isclose(alpha_near, alpha0, rtol=2e-3)  # linear in distance
    print(f"Nucleus, Z={charge}: n(0)={n0:.5f} bohr^-3, "
          f"tau-tau_W={excess:.5f} hartree bohr^-3")
    print(f"  alpha(0)={alpha0:.6f}, direct at r=1e-4/Z: {alpha_near:.6f}")

# ---- The 2p6 subshell alone ----
p_shell = [shells[2]]


def alpha_direct(r):
    n, tau, tau_w = direct(p_shell, r*direction)
    return (tau - tau_w)/(C_UNIF*n**(5/3))


best = minimize_scalar(alpha_direct, bounds=(0.3, 4.0), method="bounded",
                       options={"xatol": 1e-6})
r_min = 5/Z
n_min = from_formula(p_shell, r_min)[0]
alpha_min = 1/(r_min**2*C_UNIF*n_min**(2/3))
assert np.isclose(best.x, r_min, atol=2e-3)  # flat minimum
assert np.isclose(best.fun, alpha_min, rtol=1e-5)
print(f"2p6 alone: minimum of alpha found at r={best.x:.3f} bohr, "
      f"predicted {r_min:.3f} bohr")
print(f"  n there {n_min:.6f} bohr^-3, alpha there {alpha_min:.5f}")
print(f"  alpha at r=0.25 bohr: {alpha_direct(0.25):.4f}; "
      f"at r=4 bohr: {alpha_direct(4.0):.4f}")

# ---- Density routine of a meta-GGA code, filled Gaussian subshells ----
# The atom label only places a basis centre; no atomic state is computed.
zeta = 0.8
radius = 1.2
print(f"PySCF tau, filled Gaussian subshell, exponent {zeta} bohr^-2, "
      f"r={radius} bohr")
for l in (1, 2, 3):
    mol = gto.M(atom="C 0 0 0", basis={"C": [[l, [zeta, 1.0]]]},
                unit="Bohr", verbose=0)
    points = rng.normal(size=(8, 3))
    points *= radius/np.linalg.norm(points, axis=1)[:, None]
    ao = numint.eval_ao(mol, points, deriv=2)
    rho = numint.eval_rho(mol, ao, 2*np.eye(2*l + 1), xctype="MGGA")
    norm_sq = 1/quad(lambda r: r**(2*l + 2)*np.exp(-2*zeta*r*r), 0, 12)[0]
    gauss = [make_shell(l, sqrt(norm_sq)*r_sym**l*sp.exp(-zeta*r_sym**2))]
    n, radial, angular = from_formula(gauss, radius)
    assert np.allclose(rho[0], n, rtol=1e-7)
    assert np.allclose(rho[-1], radial + angular, rtol=1e-7)
    print(f" l={l}: code {rho[-1][0]:.8f}, formula {radial + angular:.8f} "
          "hartree bohr^-3")

print("OK")
```

Printed output:

```
Sums over m at 12 random directions (dimensionless)
 l   sum|Y|^2   min sum|grad Y|^2   max   formula
 0   0.079577   0.000000   0.000000   0.000000
 1   0.238732   0.477465   0.477465   0.477465
 2   0.397887   2.387324   2.387324   2.387324
 3   0.557042   6.684508   6.684508   6.684508
 4   0.716197   14.323945   14.323945   14.323945
 5   0.875352   26.260566   26.260566   26.260566
 6   1.034507   43.449299   43.449299   43.449299
Single terms |grad_S Y_2m|^2 (dimensionless): m=0, |m|=1, |m|=2, sum
 theta=30 deg: 0.67143 0.59683 0.26111 2.38732
 theta=80 deg: 0.10472 0.54501 0.59629 2.38732
Model: 1s2 2s2 2p6, noninteracting, Z = 4; C = 2.871234
r in bohr, n in bohr^-3, tau in hartree bohr^-3, alpha pure number
 r   n   tau_radial   tau_angular   tau   tau_W   alpha
 0.10 20.629 172.95 13.656 186.61 162.85 0.05332
 0.25 6.4509 53.48 7.4944 60.975 44.385 0.25848
 0.50 1.4355 7.3485 2.757 10.106 3.1035 1.33500
 1.00 0.48007 0.29591 0.37312 0.66903 0.19061 0.56611
 2.00 0.042717 0.044458 0.006834 0.051292 0.044306 0.46609
 3.00 0.0019088 0.002566 0.00012517 0.0026911 0.0025649 1.49639
Integrated density: 10.000000 electrons
Integrated tau: 32.000000 hartree
Kinetic energy from level energies: 32.000000 hartree
Angular part of integrated tau: 8.000000 hartree
Nucleus, Z=4: n(0)=45.83662 bohr^-3, tau-tau_W=30.55775 hartree bohr^-3
  alpha(0)=0.018129, direct at r=1e-4/Z: 0.018133
Nucleus, Z=7: n(0)=245.65565 bohr^-3, tau-tau_W=501.54696 hartree bohr^-3
  alpha(0)=0.018129, direct at r=1e-4/Z: 0.018133
2p6 alone: minimum of alpha found at r=1.250 bohr, predicted 1.250 bohr
  n there 0.214476 bohr^-3, alpha there 0.62210
  alpha at r=0.25 bohr: 9.2393; at r=4 bohr: 19.7175
PySCF tau, filled Gaussian subshell, exponent 0.8 bohr^-2, r=1.2 bohr
 l=1: code 0.42977506, formula 0.42977506 hartree bohr^-3
 l=2: code 1.08685454, formula 1.08685454 hartree bohr^-3
 l=3: code 2.05254445, formula 2.05254445 hartree bohr^-3
OK
```
